# Why 4H and 6H silicon carbide share hole barriers, not electron barriers: a program that tests the result

```python
"""Schottky barriers on 4H and 6H SiC with a common pinning level.

Result under test: with equal valence edges the hole barrier
    phi_p = S*(I - W) + (1 - S)*phi_0,   S = 1/(1 + e*D*d/eps_i)
does not contain the gap, so phi_n = gap - phi_p differs by the gap difference.
I: ionization energy, W: metal work function, phi_0: neutrality level above the
valence edge (all eV); D: interface states per area and eV; d: layer thickness;
eps_i: layer permittivity. The barriers are found independently by balancing
the charge of the metal and the interface states; the depletion charge of the
semiconductor is included only where a doping type is given.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, m0 = const.e, const.hbar, const.m_e
eps0, kB = const.epsilon_0, const.k
TEMP = 300.0
KT = kB * TEMP / e                         # eV

GAP = {"4H": 3.26, "6H": 3.02}            # eV
WORK, ION, LEVEL = 5.1, 6.8, 1.5          # eV
STATES = 1e14 * 1e4                       # per m^2 and eV
LAYER = 0.5e-9                            # m, permittivity eps0
DOPING = 1e16 * 1e6                       # per m^3
EPS_R = 9.7                               # rough, both polytypes
EPS_S = EPS_R * eps0
# Rough electron masses: two in-plane, one along c; then number of valleys.
# The six 6H minima lie in close pairs along c, so 6 is an upper value for emission.
MASSES = {"4H": (0.58, 0.31, 0.33), "6H": (0.75, 0.24, 1.8)}
VALLEYS = {"4H": 3, "6H": 6}
HOLE_MASS = 1.0                           # rough density-of-states mass


def band_density(mass, valleys=1):
    """Effective density of states at TEMP, per m^3."""
    return 2 * valleys * (mass * m0 * kB * TEMP / (2 * np.pi * hbar**2))**1.5


NC = {p: band_density(np.prod(MASSES[p])**(1 / 3), VALLEYS[p]) for p in GAP}
NV = band_density(HOLE_MASS)


def bulk_depth(poly, kind):
    """Distance of the bulk Fermi level from the majority band edge, eV."""
    return KT * np.log((NC[poly] if kind == "n" else NV) / DOPING)


def bending(poly, phi_p, kind):
    """Band bending in eV, positive for depletion."""
    barrier = GAP[poly] - phi_p if kind == "n" else phi_p
    return barrier - bulk_depth(poly, kind)


def space_charge(poly, phi_p, kind):
    """Semiconductor charge per area from the first integral of Poisson."""
    if kind is None:
        return 0.0
    psi = max(bending(poly, phi_p, kind), 0.0)
    u = np.linspace(0, psi, 3001)
    minority_band = NV if kind == "n" else NC[poly]
    minority = minority_band * np.exp(
        -(GAP[poly] - bulk_depth(poly, kind) - u) / KT)
    density = DOPING * (1 - np.exp(-u / KT)) + minority
    size = np.sqrt(2 * EPS_S * e * trapezoid(density, u))
    return size if kind == "n" else -size


def solve_hole_barrier(poly, work=WORK, ion=ION, level=LEVEL,
                       states=STATES, kind=None, fixed=0.0):
    """Hole barrier from charge balance, without the closed formula."""
    energy = np.linspace(0, GAP[poly], 4001)   # from the valence edge

    def mismatch(phi_p):
        filled = trapezoid(expit((phi_p - energy) / KT), energy)
        interface = -e * states * (filled - level) + fixed
        metal = -(interface + space_charge(poly, phi_p, kind))
        return ion - phi_p - work - LAYER * metal / eps0

    return brentq(mismatch, 0.05, GAP[poly] - 0.05, xtol=1e-12)


def pinning_factor(states=STATES):
    return 1 / (1 + e * states * LAYER / eps0)


def formula_hole_barrier(work=WORK, ion=ION, level=LEVEL, states=STATES):
    s = pinning_factor(states)
    return s * (ion - work) + (1 - s) * level


def close(a, b, tol):
    assert abs(a - b) < tol, (a, b, tol)


# Closed formula against charge balance, for several metals and state densities.
works = (4.3, 5.1, 5.5)
densities = (0.0, 1e17, STATES)
for poly in GAP:
    for w in works:
        for dens in densities:
            close(solve_hole_barrier(poly, work=w, states=dens),
                  formula_hole_barrier(work=w, states=dens), 1e-6)

S = pinning_factor()
hole = {p: solve_hole_barrier(p) for p in GAP}
electron = {p: GAP[p] - hole[p] for p in GAP}
gap_difference = GAP["4H"] - GAP["6H"]
close(electron["4H"] - electron["6H"], gap_difference, 1e-6)

# Depletion charge: first-order shift against the full solution.
doped, charge = {}, {}
for poly in GAP:
    for kind, sign in (("n", 1), ("p", -1)):
        doped[poly, kind] = solve_hole_barrier(poly, kind=kind)
        charge[poly, kind] = abs(space_charge(poly, doped[poly, kind], kind))
        psi0 = bending(poly, formula_hole_barrier(), kind)
        q_depletion = np.sqrt(2 * EPS_S * e * DOPING * (psi0 - KT))
        shift = sign * S * LAYER * q_depletion / eps0
        close(doped[poly, kind], formula_hole_barrier() + shift, 5e-5)
close(doped["4H", "n"], doped["6H", "n"], 1e-3)

# Each assumption broken in turn; differences are 4H minus 6H.
raised = {}
for rise in (0.05, gap_difference):
    h6 = solve_hole_barrier("6H", ion=ION - rise, level=LEVEL - rise)
    raised[rise] = (hole["4H"] - h6, electron["4H"] - (GAP["6H"] - h6))
    close(raised[rise][0], rise, 1e-6)
    close(raised[rise][1], gap_difference - rise, 1e-6)

h6 = solve_hole_barrier("6H", level=LEVEL - gap_difference / 2)
midgap = (hole["4H"] - h6, electron["4H"] - (GAP["6H"] - h6))
close(midgap[0], (1 - S) * gap_difference / 2, 1e-6)

WORK_CHANGE = 0.3
metal_shift = hole["4H"] - solve_hole_barrier("6H", work=WORK + WORK_CHANGE)
close(metal_shift, S * WORK_CHANGE, 1e-6)

states_shift = hole["4H"] - solve_hole_barrier("6H", states=STATES / 2)
close(states_shift, (S - pinning_factor(STATES / 2)) * (ION - WORK - LEVEL), 1e-6)

FIXED = 0.5e-2                            # C/m^2, rough polarization difference
fixed_shift = solve_hole_barrier("6H", fixed=FIXED) - hole["6H"]
close(fixed_shift, S * LAYER * FIXED / eps0, 1e-6)


def richardson(poly):
    """Emission constant along c, A/(m^2 K^2)."""
    mx, my, _ = MASSES[poly]
    return (VALLEYS[poly] * np.sqrt(mx * my)
            * e * m0 * kB**2 / (2 * np.pi**2 * hbar**3))


def emission(poly, temp):
    """Thermionic saturation current density, A/m^2.

    The interface layer is taken as fully transparent, and diffusion through
    the depletion region is taken not to limit the current.
    """
    return richardson(poly) * temp**2 * np.exp(-electron[poly] * e / (kB * temp))


def emission_from_velocities(poly, temp):
    """The same current summed over wave vectors moving toward the metal."""
    kx, ky, kz = [np.sqrt(2 * m * m0 * kB * temp) / hbar for m in MASSES[poly]]
    x = np.linspace(-8, 8, 8001)
    z = np.linspace(0, 8, 8001)
    plane = kx * ky * trapezoid(np.exp(-x**2), x)**2
    speed = hbar * kz * z / (MASSES[poly][2] * m0)
    flux = kz * trapezoid(speed * np.exp(-z**2), z)
    occupation = np.exp(-electron[poly] * e / (kB * temp))
    return e * VALLEYS[poly] * 2 / (2 * np.pi)**3 * plane * flux * occupation


for poly in GAP:
    for temp in (300.0, 500.0):
        close(emission_from_velocities(poly, temp) / emission(poly, temp), 1, 1e-5)

# Sizes of neglected effects. The image lowering is estimated for a metal directly
# on the semiconductor, without the layer, and with the static permittivity.
field = {key: q / EPS_S for key, q in charge.items()}
lowering = {key: np.sqrt(e * f / (4 * np.pi * EPS_S)) for key, f in field.items()}
tunnel = hbar / 2 * np.sqrt(DOPING / (MASSES["4H"][2] * m0 * EPS_S))
BREAKDOWN = 2.5e8                         # V/m, rough
ACCEPTOR = 0.2                            # eV, rough
mass_action = NV / 4 * np.exp(-ACCEPTOR / KT)
free_holes = (-mass_action + np.sqrt(mass_action**2
              + 4 * mass_action * DOPING)) / 2
close(free_holes**2 / (DOPING - free_holes) / mass_action, 1, 1e-9)
GAP_SLOPE = 3.3e-4                        # eV/K, rough
gap_loss = GAP_SLOPE * (500 - TEMP)
assert tunnel < 0.1 * KT
assert max(field.values()) < 0.1 * BREAKDOWN
assert min(bulk_depth(p, k) for p in GAP for k in "np") > 3 * KT

print(f"gaps 4H, 6H: {GAP['4H']:.2f}, {GAP['6H']:.2f} eV")
print(f"gap difference: {gap_difference:.2f} eV")
print(f"work function, ionization energy: {WORK:.1f}, {ION:.1f} eV")
print(f"neutrality level above valence edge: {LEVEL:.1f} eV")
print(f"interface states: {STATES/1e4:.1e} /(cm2 eV)")
print(f"layer: {LAYER*1e9:.1f} nm, relative permittivity 1")
print(f"doping: {DOPING/1e6:.1e} /cm3; temperature {TEMP:.0f} K")
print(f"kT at 300 K: {KT:.5f} eV")
print(f"e D d/eps_i: {e*STATES*LAYER/eps0:.3f}; S: {S:.4f}")
for p in GAP:
    print(f"{p}: hole barrier {hole[p]:.3f}, electron {electron[p]:.3f} eV")
print("barriers against metal, strong pinning (eV):")
for w in works:
    h = solve_hole_barrier("4H", work=w)
    h6 = solve_hole_barrier("6H", work=w)
    print(f" W={w:.1f}: hole 4H {h:.3f}, 6H {h6:.3f};"
          f" electron {GAP['4H']-h:.3f}, {GAP['6H']-h6:.3f}")
print("barriers against state density, W=5.1 eV, no depletion charge (eV):")
for dens in densities:
    h = solve_hole_barrier("4H", states=dens)
    h6 = solve_hole_barrier("6H", states=dens)
    print(f" D={dens/1e4:.0e} /(cm2 eV), S={pinning_factor(dens):.3f}:"
          f" hole {h:.3f}, {h6:.3f}; electron {GAP['4H']-h:.3f}, {GAP['6H']-h6:.3f}")
print("shift of hole barrier by depletion charge (meV):")
for p in GAP:
    print(f" {p}: n-type {1e3*(doped[p,'n']-hole[p]):+.2f},"
          f" p-type {1e3*(doped[p,'p']-hole[p]):+.2f}")
print("broken assumptions, 4H minus 6H (eV):")
for rise, pair in raised.items():
    print(f" 6H valence edge up {rise:.2f}: hole {pair[0]:.3f},"
          f" electron {abs(pair[1]):.3f}")
print(f" level tied to midgap: hole {midgap[0]:.3f}, electron {midgap[1]:.3f}")
print(f" 6H work function up {WORK_CHANGE:.1f}: hole {metal_shift:.3f}")
print(f" 6H state density halved: hole {states_shift:.3f}")
print(f"fixed charge {FIXED*100:.1f} uC/cm2 on 6H: hole barrier {fixed_shift:+.3f} eV")
for p in GAP:
    print(f"{p} masses {MASSES[p]}, valleys {VALLEYS[p]},"
          f" A* {richardson(p)/1e4:.0f} A/(cm2 K2)")
for temp in (300.0, 500.0):
    j4, j6 = emission("4H", temp), emission("6H", temp)
    boltz = np.exp(gap_difference * e / (kB * temp))
    print(f"{temp:.0f} K: J 4H {j4/1e4:.2e}, 6H {j6/1e4:.2e} A/cm2")
    print(f" ratio 6H/4H {j6/j4:.3g}, Boltzmann part {boltz:.3g}")
print(f"peak field n-type 4H, 6H: {field['4H','n']/1e8:.4f},"
      f" {field['6H','n']/1e8:.4f} MV/cm")
print(f"rough breakdown field: {BREAKDOWN/1e8:.1f} MV/cm")
print(f"image lowering n-type 4H, 6H: {1e3*lowering['4H','n']:.1f},"
      f" {1e3*lowering['6H','n']:.1f} meV")
print(f"image lowering p-type 4H: {1e3*lowering['4H','p']:.1f} meV")
print(f"tunnelling energy E00, 4H n-type: {1e3*tunnel:.3f} meV")
print(f"bulk Fermi level below E_C, 4H, 6H: {bulk_depth('4H','n'):.3f},"
      f" {bulk_depth('6H','n'):.3f} eV")
print(f"ionized acceptor fraction in bulk ({ACCEPTOR:.1f} eV deep):"
      f" {free_holes/DOPING:.2f}")
print(f" resulting change of p-type band bending:"
      f" {-1e3*KT*np.log(DOPING/free_holes):.1f} meV")
print(f"rough gap loss 300 to 500 K: {gap_loss:.3f} eV; current factor"
      f" {np.exp(gap_loss*e/(kB*500)):.2f}")
print("checks complete")
```

Running it gives:

```
gaps 4H, 6H: 3.26, 3.02 eV
gap difference: 0.24 eV
work function, ionization energy: 5.1, 6.8 eV
neutrality level above valence edge: 1.5 eV
interface states: 1.0e+14 /(cm2 eV)
layer: 0.5 nm, relative permittivity 1
doping: 1.0e+16 /cm3; temperature 300 K
kT at 300 K: 0.02585 eV
e D d/eps_i: 9.048; S: 0.0995
4H: hole barrier 1.520, electron 1.740 eV
6H: hole barrier 1.520, electron 1.500 eV
barriers against metal, strong pinning (eV):
 W=4.3: hole 4H 1.600, 6H 1.600; electron 1.660, 1.420
 W=5.1: hole 4H 1.520, 6H 1.520; electron 1.740, 1.500
 W=5.5: hole 4H 1.480, 6H 1.480; electron 1.780, 1.540
barriers against state density, W=5.1 eV, no depletion charge (eV):
 D=0e+00 /(cm2 eV), S=1.000: hole 1.700, 1.700; electron 1.560, 1.320
 D=1e+13 /(cm2 eV), S=0.525: hole 1.605, 1.605; electron 1.655, 1.415
 D=1e+14 /(cm2 eV), S=0.100: hole 1.520, 1.520; electron 1.740, 1.500
shift of hole barrier by depletion charge (meV):
 4H: n-type +3.63, p-type -3.35
 6H: n-type +3.28, p-type -3.35
broken assumptions, 4H minus 6H (eV):
 6H valence edge up 0.05: hole 0.050, electron 0.190
 6H valence edge up 0.24: hole 0.240, electron 0.000
 level tied to midgap: hole 0.108, electron 0.132
 6H work function up 0.3: hole 0.030
 6H state density halved: hole -0.016
fixed charge 0.5 uC/cm2 on 6H: hole barrier +0.028 eV
4H masses (0.58, 0.31, 0.33), valleys 3, A* 153 A/(cm2 K2)
6H masses (0.75, 0.24, 1.8), valleys 6, A* 306 A/(cm2 K2)
300 K: J 4H 8.06e-23, 6H 1.74e-18 A/cm2
 ratio 6H/4H 2.15e+04, Boltzmann part 1.08e+04
500 K: J 4H 1.10e-10, 6H 5.80e-08 A/cm2
 ratio 6H/4H 525, Boltzmann part 262
peak field n-type 4H, 6H: 0.0752, 0.0679 MV/cm
rough breakdown field: 2.5 MV/cm
image lowering n-type 4H, 6H: 33.4, 31.8 meV
image lowering p-type 4H: 32.1 meV
tunnelling energy E00, 4H n-type: 1.038 meV
bulk Fermi level below E_C, 4H, 6H: 0.194, 0.234 eV
ionized acceptor fraction in bulk (0.2 eV deep): 0.40
 resulting change of p-type band bending: -23.4 meV
rough gap loss 300 to 500 K: 0.066 eV; current factor 4.63
checks complete
```
